**Triggering probability of an avalanche diode with equal ionisation coefficients**

The program tests the relation $1-P=e^{-aP}$, where $P$ is the probability that an electron–hole pair starts an avalanche that never dies out, and $a=\alpha W$ is the ionisation coefficient times the width of the region. It asserts that numerical solutions of the extinction equations agree with this relation at four values of $a$ above breakdown, and that trial starting values at $a=0.95$ and $a=1$ give no triggering solution. At $a=1.01$ it asserts agreement with the three-term series that begins $2(a-1)$. A simulation of individual carriers, with 4000 trials at each of three birthplaces, must agree with the formula within 4.5 standard errors; it gives 0.450, 0.447 and 0.440 against 0.443. The example is a GaAs-like diode 1000 nm wide with rough parameters, which breaks down at 34.67 V and is operated 5 % higher. The output also sizes neglected effects, of which dead space is the largest for a pair born at the middle: it lowers $P$ from 0.443 to 0.327 at fixed voltage and fixed mean ionisation path. A separate simulation with dead space gives 0.310, which lies within the asserted 4.5 standard errors.

## Numerical verification

```python
"""
Result under test: in an avalanche region of width W with equal, constant
ionisation coefficients alpha for electrons and holes, the probability P that
a pair starts an avalanche that never dies obeys
    1 - P = exp(-a P),   a = alpha W,
with P = 0 for a <= 1 and P = 2(a-1) - (8/3)(a-1)^2 + ... just above a = 1.
Positions are in units of W; electrons move to +x and holes to -x.
Qe, Qh: probability that the family of one electron or one hole dies out.
Example: GaAs-like diode, alpha(E) = A exp(-(b/E)^2), rough round parameters.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw
from scipy.stats import poisson


def trigger_formula(a):
    """Physical root of 1 - P = exp(-a P)."""
    if a <= 1:
        return 0.0
    return float(1 + lambertw(-a * math.exp(-a)).real / a)


def integrate_extinction(q_start, alpha_e, alpha_h):
    """Integrate the extinction equations from x=0, where Qh = 1."""
    def slope(x, q):
        pair = 1 - q[0] * q[1]
        return [alpha_e(x) * q[0] * pair, -alpha_h(x) * q[1] * pair]
    return solve_ivp(slope, (0, 1), [q_start, 1.0], method="DOP853",
                     rtol=1e-11, atol=1e-13, t_eval=[0, 0.25, 0.5, 0.75, 1])


def shoot(alpha_e, alpha_h):
    """Nontrivial solution with Qe(1) = 1; returns Qe, Qh at five points."""
    def miss(q):
        return integrate_extinction(q, alpha_e, alpha_h).y[0, -1] - 1
    q_start = brentq(miss, 1e-9, 1 - 1e-3, xtol=1e-13)
    return integrate_extinction(q_start, alpha_e, alpha_h).y


def constant(value):
    return lambda x: value


def family_size(x0, a, rng, cap, with_hole=True, dead=0.0):
    """Follow every carrier; return number of pairs, stopping above cap."""
    rate = 1 / (1 / a - dead)
    carriers = [(x0, 1), (x0, -1)] if with_hole else [(x0, 1)]
    pairs = 1
    while carriers:
        x, direction = carriers.pop()
        while True:
            x += direction * (dead + rng.expovariate(rate))
            if x < 0 or x > 1:
                break
            pairs += 1
            if pairs > cap:
                return pairs
            carriers.append((x, 1))
            carriers.append((x, -1))
    return pairs


def simulated_trigger(x0, a, rng, trials, cap=300, **options):
    hits = sum(family_size(x0, a, rng, cap, **options) > cap
               for _ in range(trials))
    return hits / trials


def dead_space_trigger(a, dead, points=801):
    """P of a mid-region pair when a carrier must first travel 'dead'
    after birth or ionisation; the mean ionisation path stays 1/a."""
    x = np.linspace(0, 1, points)
    rate = 1 / (1 / a - dead)
    q = np.zeros(points)
    for _ in range(20000):
        source = rate * np.exp(-rate * x) * q**2 * q[::-1]
        total = cumulative_trapezoid(source, x, initial=0)
        active = np.exp(rate * x) * (math.exp(-rate) + total[-1] - total)
        q_new = np.interp(x + dead, x, active, right=1.0)
        change = np.max(np.abs(q_new - q))
        q = q_new
        if change < 1e-10:
            return 1 - q[points // 2]**2
    raise RuntimeError("dead-space iteration did not converge")


# ---- example: inputs and operating point --------------------------------
width_nm = 1000.0
width_cm = width_nm * 1e-7
A_cm = 2e5            # 1/cm
b_field = 0.6         # MV/cm
over = 0.05           # relative overvoltage


def alpha_width(field):
    """alpha W for a field in MV/cm."""
    return A_cm * math.exp(-(b_field / field)**2) * width_cm


field_b = brentq(lambda f: alpha_width(f) - 1, 0.1, 1.0, xtol=1e-14)
volt_b = field_b * 1e6 * width_cm
field_op = field_b * (1 + over)
volt_op = volt_b * (1 + over)
a_op = alpha_width(field_op)
P_op = trigger_formula(a_op)
steepness = 2 * (b_field / field_b)**2

# ---- differential equations against the closed result -------------------
for a in (1.05, a_op, 2.0, 4.0):
    qe, qh = shoot(constant(a), constant(a))
    P = trigger_formula(a)
    points = np.array([0, 0.25, 0.5, 0.75, 1])
    assert np.allclose(1 - qe * qh, P, atol=1e-8)
    assert np.allclose(qe, np.exp(-a * P * (1 - points)), atol=1e-8)
    assert np.allclose(qh, np.exp(-a * P * points), atol=1e-8)

# At and below breakdown no trial starting value below 1 meets the far
# boundary condition; only the trivial solution Qe = Qh = 1 does.
for a in (0.95, 1.0):
    for q in np.linspace(0.02, 0.98, 25):
        end = integrate_extinction(q, constant(a), constant(a)).y[0, -1]
        assert end < 1 - 1e-6

# Rise just above breakdown, from the differential equations.
eps = 0.01
qe, qh = shoot(constant(1 + eps), constant(1 + eps))
P_near = 1 - qe[0]
series = 2 * eps - 8 / 3 * eps**2 + 28 / 9 * eps**3
assert abs(P_near - series) < 1e-7
assert abs(P_near / (2 * eps) - 1) < 0.02

# ---- ionisations by the two primaries, counted cell by cell -------------
cells = 4000
counts = np.zeros(25)
counts[0] = 1.0
for _ in range(cells):
    chance = a_op / cells
    shifted = np.concatenate(([0.0], counts[:-1]))
    counts = counts * (1 - chance) + shifted * chance
assert np.max(np.abs(counts - poisson.pmf(np.arange(25), a_op))) < 5e-4

# ---- Monte Carlo of individual carriers ---------------------------------
rng = random.Random(20)
trials = 4000
P_sim = {}
for start in (0.15, 0.5, 0.85):
    P_sim[start] = simulated_trigger(start, a_op, rng, trials)
    assert abs(P_sim[start] - P_op) < 4.5 * math.sqrt(P_op * (1 - P_op) / trials)
P_single = 1 - math.sqrt(1 - P_op)
single_sim = simulated_trigger(0.5, a_op, rng, trials, with_hole=False)
assert abs(single_sim - P_single) < 4.5 * math.sqrt(
    P_single * (1 - P_single) / trials)
mean_pairs = np.mean([family_size(0.3, 0.5, rng, 10**6) for _ in range(20000)])
assert abs(mean_pairs - 1 / (1 - 0.5)) < 0.07

# ---- survival by generation selects the positive root -------------------
survival = [1.0]
for _ in range(300):
    survival.append(1 - math.exp(-a_op * survival[-1]))
qe, qh = shoot(constant(a_op), constant(a_op))
assert abs(survival[-1] - (1 - qe[0])) < 1e-8
assert all(u >= v - 1e-14 for u, v in zip(survival, survival[1:]))

# ---- voltage slope -------------------------------------------------------
h = 1e-5
slope_a = (alpha_width(field_b * (1 + h)) - alpha_width(field_b * (1 - h))) / (2 * h)
assert abs(slope_a / steepness - 1) < 1e-6
assert abs(trigger_formula(alpha_width(field_b * (1 + 1e-4))) / 1e-4
           / (2 * steepness) - 1) < 5e-3

# ---- neglected effect: unequal coefficients -----------------------------
ratio = 0.7


def unequal(log_mean):
    electron = log_mean * math.log(1 / ratio) / (1 - ratio)
    return constant(electron), constant(ratio * electron)


for q in np.linspace(0.02, 0.98, 25):
    assert integrate_extinction(q, *unequal(0.99)).y[0, -1] < 1
assert 0 < 1 - shoot(*unequal(1.01))[0][0] < 0.05
qe_u, qh_u = shoot(*unequal(a_op))
P_electron_edge = 1 - qe_u[0]
P_hole_edge = 1 - qh_u[-1]
P_pair_mid = 1 - qe_u[2] * qh_u[2]

# ---- neglected effect: dead space ---------------------------------------
threshold_eV = 2.0


def dead_fraction(field):
    return threshold_eV / (field * 1e6) / width_cm


assert abs(dead_space_trigger(a_op, 0.0) - P_op) < 1e-4
dead_op = dead_fraction(field_op)
P_dead = dead_space_trigger(a_op, dead_op)
dead_sim = simulated_trigger(0.5, a_op, rng, trials, cap=600, dead=dead_op)
assert abs(dead_sim - P_dead) < 4.5 * math.sqrt(P_dead * (1 - P_dead) / trials)
field_restore = brentq(
    lambda f: dead_space_trigger(alpha_width(f), dead_fraction(f)) - P_op,
    field_op, 1.1 * field_op, xtol=1e-7)
volt_restore = field_restore * 1e6 * width_cm

# ---- neglected effect: field tilt from background doping ----------------
doping = 1e15          # 1/cm^3
permittivity = 12.9    # relative, rough
eps_abs = permittivity * const.epsilon_0
tilt = const.e * doping * 1e6 * width_nm * 1e-9 / eps_abs * 1e-8   # MV/cm


def alpha_tilted(x):
    return alpha_width(field_op + tilt * (0.5 - x))


a_tilt = quad(alpha_tilted, 0, 1)[0]
P_tilt = trigger_formula(a_tilt)
qe_t, qh_t = shoot(alpha_tilted, alpha_tilted)
assert np.allclose(1 - qe_t * qh_t, P_tilt, atol=1e-8)

# ---- neglected effect: warming by 10 K at fixed voltage -----------------
drift = 5e-4           # relative rise of breakdown voltage per K, rough
warming = 10.0
P_warm = trigger_formula(alpha_width(field_op / (1 + drift * warming)))

# ---- neglected effect: direct band-to-band tunnelling -------------------
gap_eV, reduced_mass, area_um2 = 1.42, 0.035, 100.0
gap = gap_eV * const.e
mass = reduced_mass * const.m_e
field_SI = field_op * 1e8
area = area_um2 * 1e-12
exponent = math.pi * math.sqrt(mass) * gap**1.5 / (
    2 * const.hbar * const.e * field_SI)
current_density = (2 * math.sqrt(mass) * const.e**3 * field_SI * volt_op
                   / (4 * math.pi**2 * const.hbar**2 * math.sqrt(gap))
                   * math.exp(-exponent))
tunnel_rate = current_density * area / const.e

# ---- neglected effect: feedback of the avalanche on the voltage ---------
capacitance = eps_abs * area / (width_nm * 1e-9)
pairs_discharge = capacitance * (volt_op - volt_b) / const.e
pairs_safe = math.log(1e-3) / math.log(1 - P_op)

# ---- output --------------------------------------------------------------
print(f"width W = {width_nm:.0f} nm")
print(f"A = {A_cm:.1e} /cm, b = {b_field:.2f} MV/cm")
print(f"breakdown: alpha = {1 / width_cm:.3e} /cm")
print(f"breakdown field = {field_b:.4f} MV/cm")
print(f"breakdown voltage = {volt_b:.2f} V")
print(f"steepness s = {steepness:.3f} (no unit)")
print("overvoltage %, alpha W, P, 2(alpha W - 1), 2 s (V/Vb - 1):")
for d in (0.005, 0.01, 0.02, 0.05, 0.10):
    a = alpha_width(field_b * (1 + d))
    print(f"  {100*d:4.1f}  {a:.4f}  {trigger_formula(a):.4f}"
          f"  {2*(a-1):.4f}  {2*steepness*d:.4f}")
print(f"operating voltage = {volt_op:.2f} V, field = {field_op:.4f} MV/cm")
print(f"operating alpha = {a_op / width_cm:.4e} /cm")
print(f"operating alpha W = {a_op:.4f}, P = {P_op:.4f}")
print(f"exp(-alpha W P) = {math.exp(-a_op * P_op):.4f}")
print("survival to generation 1, 2, 5, 10, 20:",
      " ".join(f"{survival[n]:.4f}" for n in (1, 2, 5, 10, 20)))
for start, value in P_sim.items():
    print(f"Monte Carlo P, pair born at x/W = {start:.2f}: {value:.4f}")
print(f"Monte Carlo standard error = {math.sqrt(P_op*(1-P_op)/trials):.4f}")
print(f"single electron at middle: {P_single:.4f}, simulated {single_sim:.4f}")
print(f"mean pairs at alpha W = 0.5, simulated: {mean_pairs:.3f}")
print(f"at alpha W = {1+eps:.2f}: P from equations = {P_near:.6f}")
print(f"  linear law {2*eps:.6f}, three-term series {series:.6f}")
print(f"hole/electron coefficient ratio = {ratio:.2f} (rough)")
print(f"  P electron at x=0: {P_electron_edge:.4f}")
print(f"  P hole at x=W: {P_hole_edge:.4f}")
print(f"  P pair at middle: {P_pair_mid:.4f}")
print(f"dead space for {threshold_eV:.1f} eV = {dead_op*width_nm:.1f} nm")
print(f"  P with dead space: {P_dead:.4f}, simulated {dead_sim:.4f}")
print(f"  voltage restoring P = {volt_restore:.2f} V")
print(f"doping {doping:.0e} /cm3: field change across W = {tilt:.4f} MV/cm")
print(f"  integral of alpha = {a_tilt:.4f}, P = {P_tilt:.4f}")
print(f"breakdown drift = {100*drift:.2f} %/K (rough)")
print(f"  P after warming by {warming:.0f} K = {P_warm:.4f}")
print(f"gap = {gap_eV:.2f} eV, reduced mass = {reduced_mass:.3f} m_e")
print(f"relative permittivity = {permittivity:.1f}, area = {area_um2:.0f} um2")
print(f"  tunnelling exponent = {exponent:.1f} (no unit)")
print(f"  tunnelling pairs = {tunnel_rate:.1e} /s")
print(f"  dark triggers from tunnelling = {tunnel_rate*P_op:.1e} /s")
print(f"capacitance = {capacitance*1e15:.1f} fF")
print(f"pairs that remove the excess voltage = {pairs_discharge:.1e}")
print(f"fresh pairs for 0.001 chance of extinction = {pairs_safe:.1f}")
print("every check passed")
```

It prints:

```
width W = 1000 nm
A = 2.0e+05 /cm, b = 0.60 MV/cm
breakdown: alpha = 1.000e+04 /cm
breakdown field = 0.3467 MV/cm
breakdown voltage = 34.67 V
steepness s = 5.991 (no unit)
overvoltage %, alpha W, P, 2(alpha W - 1), 2 s (V/Vb - 1):
   0.5  1.0302  0.0580  0.0604  0.0599
   1.0  1.0608  0.1124  0.1216  0.1198
   2.0  1.1234  0.2113  0.2467  0.2397
   5.0  1.3212  0.4432  0.6423  0.5991
  10.0  1.6819  0.6829  1.3638  1.1983
operating voltage = 36.40 V, field = 0.3640 MV/cm
operating alpha = 1.3212e+04 /cm
operating alpha W = 1.3212, P = 0.4432
exp(-alpha W P) = 0.5568
survival to generation 1, 2, 5, 10, 20: 0.7332 0.6204 0.4985 0.4539 0.4437
Monte Carlo P, pair born at x/W = 0.15: 0.4497
Monte Carlo P, pair born at x/W = 0.50: 0.4472
Monte Carlo P, pair born at x/W = 0.85: 0.4402
Monte Carlo standard error = 0.0079
single electron at middle: 0.2538, simulated 0.2605
mean pairs at alpha W = 0.5, simulated: 1.999
at alpha W = 1.01: P from equations = 0.019736
  linear law 0.020000, three-term series 0.019736
hole/electron coefficient ratio = 0.70 (rough)
  P electron at x=0: 0.5012
  P hole at x=W: 0.3855
  P pair at middle: 0.4426
dead space for 2.0 eV = 54.9 nm
  P with dead space: 0.3268, simulated 0.3100
  voltage restoring P = 36.92 V
doping 1e+15 /cm3: field change across W = 0.0140 MV/cm
  integral of alpha = 1.3222, P = 0.4442
breakdown drift = 0.05 %/K (rough)
  P after warming by 10 K = 0.4087
gap = 1.42 eV, reduced mass = 0.035 m_e
relative permittivity = 12.9, area = 100 um2
  tunnelling exponent = 49.5 (no unit)
  tunnelling pairs = 1.9e+00 /s
  dark triggers from tunnelling = 8.3e-01 /s
capacitance = 11.4 fF
pairs that remove the excess voltage = 1.2e+05
fresh pairs for 0.001 chance of extinction = 11.8
every check passed
```
